\section*{Stress exponents at the tip of a bimaterial interface crack}

\section{Definitions and conventions}

Material 1 fills $y>0$ and material 2 fills $y<0$. They are perfectly bonded along $x>0$; the crack occupies $x<0$, and its tip is the origin. Both materials are isotropic and linearly elastic, deformation is plane, and body forces are absent. The crack faces are open and carry no traction.

Polar coordinates are $z=x+iy=re^{i\theta}$ with $-\pi<\theta<\pi$, so the upper face is $\theta=\pi$ and the lower face $\theta=-\pi$. A bar denotes complex conjugation. The displacement is $D=u+iv$, $\mu$ is the shear modulus and $\nu$ Poisson's ratio, and
\begin{equation}
\kappa=3-4\nu\ \text{(plane strain)},\qquad
\kappa=\frac{3-\nu}{1+\nu}\ \text{(plane stress)}.
\end{equation}
The two Dundurs parameters are
\begin{align}
\alpha&=\frac{\mu_1(\kappa_2+1)-\mu_2(\kappa_1+1)}{\mu_1(\kappa_2+1)+\mu_2(\kappa_1+1)},\\
\beta&=\frac{\mu_1(\kappa_2-1)-\mu_2(\kappa_1-1)}{\mu_1(\kappa_2+1)+\mu_2(\kappa_1+1)}.
\end{align}

I look for stresses that vary as $r^s$ near the tip. The energy density varies as $r^{2\operatorname{Re}s}$ and the area element is $r\,dr\,d\theta$, so the energy near the tip is finite if $\operatorname{Re}s>-1$. A singular stress has $\operatorname{Re}s<0$. The equations of static elasticity contain no $\hbar$ and read the same in atomic units as in any consistent system. Numbers are given in nm and GPa.

\section{Two analytic functions for each material}

Let $\partial=(\partial_x-i\partial_y)/2$ and $\bar\partial=(\partial_x+i\partial_y)/2$. Then
\begin{align}
2\,\partial D&=(u_x+v_y)+i(v_x-u_y),\\
2\,\bar\partial D&=(u_x-v_y)+i(v_x+u_y).
\end{align}
Define $S=\sigma_{xx}+\sigma_{yy}$ and $Q=\sigma_{xx}-\sigma_{yy}+2i\sigma_{xy}$. Hooke's law in the plane is
\begin{equation}
S=\frac{4\mu}{\kappa-1}(u_x+v_y)=\frac{8\mu}{\kappa-1}\operatorname{Re}\partial D,
\qquad Q=4\mu\,\bar\partial D .
\label{hooke}
\end{equation}
As a check on the first coefficient, in plane strain $\kappa-1=2(1-2\nu)$, which gives the usual $2\mu/(1-2\nu)$.

Add $i$ times the $y$ equation of equilibrium to the $x$ equation. Since $\sigma_{xx}+i\sigma_{xy}=(S+Q)/2$ and $\sigma_{xy}+i\sigma_{yy}=i(S-Q)/2$,
\begin{equation}
0=\tfrac12\partial_x(S+Q)+\tfrac i2\partial_y(S-Q)=\bar\partial S+\partial Q .
\label{equil}
\end{equation}
Inserting $Q$ from (\ref{hooke}) gives $\bar\partial(S+4\mu\,\partial D)=0$. The bracket is therefore analytic in $z$, and I call it $2(\kappa+1)\Phi$. Its real part is $S+\frac{\kappa-1}{2}S=\frac{\kappa+1}{2}S$, hence
\begin{equation}
S=2(\Phi+\bar\Phi),\qquad
2\mu\,\partial D=(\kappa+1)\Phi-\tfrac12S=\kappa\Phi-\bar\Phi .
\end{equation}
Equation (\ref{equil}) now reads $\partial Q=-2\overline{\Phi'}$. Integrating over $z$ at fixed $\bar z$ leaves a free function of $\bar z$, written $-2\bar\Psi$ with $\Psi$ analytic:
\begin{equation}
Q=-2z\overline{\Phi'}-2\bar\Psi .
\end{equation}

The boundary conditions need the traction $\sigma_{yy}-i\sigma_{xy}=(S-Q)/2$ and the slope $\partial_xD=\partial D+\bar\partial D$ on $y=0$. There $z=\bar z$, and the combination $\Omega=\Phi+z\Phi'+\Psi$ collects the conjugated terms:
\begin{equation}
\sigma_{yy}-i\sigma_{xy}=\Phi+\bar\Omega,\qquad
2\mu\,\partial_xD=\kappa\Phi-\bar\Omega .
\label{axis}
\end{equation}

For a power-law field, $S$ is harmonic and homogeneous in $r$, so $\Phi$ is a sum of powers with exponents $s$ and $\bar s$; the same holds for $\Omega$. Collecting the terms in $r^s$ on the axis, I take
\begin{equation}
\Phi=Az^s,\qquad \Omega=\bar B z^{\bar s},\qquad
\bar\Omega=B\,r^s e^{-is\theta}.
\label{ansatz}
\end{equation}
Terms in $r^{\bar s}$ obey separate equations of the same form, because different powers are independent. One exponent can thus be treated at a time.

\section{First case: one material}

With identical materials, a single pair $A,B$ describes the whole cut plane. Zero traction on the two faces requires
\begin{equation}
Ae^{i\pi s}+Be^{-i\pi s}=0,\qquad Ae^{-i\pi s}+Be^{i\pi s}=0 .
\end{equation}
The determinant is $e^{2\pi is}-e^{-2\pi is}$. Writing $q=e^{2\pi is}$, it vanishes when $q^2=1$, so $s$ is an integer or a half-integer. Finite energy leaves one singular value, $s=-\tfrac12$. This is the familiar inverse square root, and it has no imaginary part.

\section{Second case: a rigid lower half}

Now let material 2 be rigid. The upper face still gives $B=-qA$. On the bond the displacement is constant, so (\ref{axis}) gives $\kappa_1A-B=0$. A nonzero $A$ needs
\begin{equation}
q=-\kappa_1 .
\end{equation}
Taking the logarithm, $2\pi is=\ln\kappa_1+i\pi(2n+1)$ with integer $n$, or
\begin{equation}
s=n+\tfrac12-\frac{i}{2\pi}\ln\kappa_1 .
\end{equation}
The singular case with finite energy is $n=-1$. The real part is still $-\tfrac12$, but the exponent is now complex. In plane strain the imaginary part vanishes for an incompressible material, $\nu=\tfrac12$ and $\kappa_1=1$. Stiffness contrast alone, however extreme, therefore need not produce oscillation.

\section{General case: two elastic materials}

Each material has its own $A_j,B_j$. Zero traction at $\theta=\pi$ and $\theta=-\pi$ gives
\begin{equation}
B_1=-qA_1,\qquad B_2=-A_2/q .
\label{faces}
\end{equation}
Traction is continuous on the bond, where $\theta=0$:
\begin{equation}
A_1(1-q)=A_2(1-1/q)\quad\Longrightarrow\quad(1-q)(A_2+qA_1)=0 .
\end{equation}

If $q=1$, then $s$ is an integer. Finite energy removes $s\le-1$, and the remaining values $0,1,\ldots$ are not singular. Since $B_j=-A_j$, these fields exert no traction on the bond. The value $s=0$ includes a uniform stress $\sigma_{xx}$ parallel to the crack.

If $q\ne1$, then $A_2=-qA_1$ and, by (\ref{faces}), $B_2=A_1$. Continuity of displacement implies continuity of its slope, $(\kappa_1A_1-B_1)/\mu_1=(\kappa_2A_2-B_2)/\mu_2$, so
\begin{equation}
\frac{\kappa_1+q}{\mu_1}=-\frac{\kappa_2q+1}{\mu_2}.
\end{equation}
Multiplying by $\mu_1\mu_2$ and collecting $q$,
\begin{equation}
q=-\frac{\mu_1+\mu_2\kappa_1}{\mu_2+\mu_1\kappa_2}.
\label{q}
\end{equation}
Let $N$ be the common denominator of $\alpha$ and $\beta$. Adding and subtracting the numerator of $\beta$ gives
\begin{equation}
1-\beta=\frac{2(\mu_1+\mu_2\kappa_1)}{N},\qquad
1+\beta=\frac{2(\mu_2+\mu_1\kappa_2)}{N}.
\end{equation}
Their ratio is $-q$. With
\begin{equation}
\boxed{\ \varepsilon=\frac1{2\pi}\ln\frac{1-\beta}{1+\beta}\ }
\label{eps}
\end{equation}
the condition becomes $e^{2\pi is}=-e^{2\pi\varepsilon}$, whose solutions are $s=n+\tfrac12-i\varepsilon$. Finite energy and singularity together select $n=-1$:
\begin{equation}
\sigma_{yy}-i\sigma_{xy}=T\,r^{-1/2-i\varepsilon}\qquad(x>0),
\label{traction}
\end{equation}
with a complex amplitude $T$ set by the remote loading. The conjugate equation contains $r^{-1/2+i\varepsilon}$. Each real stress component is built from both powers, which is the meaning of $-\tfrac12\pm i\varepsilon$.

\subsection*{Limits}

Identical materials have $\beta=0$, so $\varepsilon=0$ and the first case returns. For $\mu_2\to\infty$, (\ref{q}) gives $q=-\kappa_1$, the second case. Exchanging the materials reverses $\beta$ and hence $\varepsilon$.

In plane strain with $0\le\nu\le\tfrac12$, each $\kappa$ lies between 1 and 3. Then $\mu_1+\mu_2\kappa_1\le3(\mu_2+\mu_1\kappa_2)$, and the same inequality holds with the labels exchanged. Thus $\tfrac13\le-q\le3$ and
\begin{equation}
|\beta|\le\tfrac12,\qquad|\varepsilon|\le\frac{\ln3}{2\pi}\approx0.175 .
\end{equation}
The bound is approached when one side has $\nu=0$ and the other becomes rigid.

\subsection*{What the second parameter measures}

Dividing the numerator and denominator of $\beta$ by $\mu_1\mu_2$,
\begin{equation}
\beta=\frac{(\kappa_2-1)/\mu_2-(\kappa_1-1)/\mu_1}{(\kappa_2+1)/\mu_2+(\kappa_1+1)/\mu_1}.
\end{equation}
The numerator has a direct meaning. With $t=\sigma_{yy}-i\sigma_{xy}$, (\ref{axis}) can be rearranged as
\begin{equation}
\partial_xD=\frac{\kappa-1}{4\mu}\,t+\frac{\kappa+1}{4\mu}(\Phi-\bar\Omega).
\end{equation}
For a decaying field in the upper half-plane, $\Phi$ and $\bar\Omega$ are boundary values of functions analytic above and below the axis. Splitting $t$ into these parts by a Cauchy integral gives
\begin{equation}
\Phi-\bar\Omega=\frac1{\pi i}\,\mathrm{P}\!\!\int\frac{t(x')}{x'-x}\,dx' ,
\end{equation}
where P denotes the principal value. For purely normal traction $t$ is real and this term is imaginary, so it affects only $\partial_xv$. The tangential strain is then $u_x=(\kappa-1)\sigma_{yy}/4\mu$, set by the local pressure or tension. The lower half-plane has the same local term. A nonzero $\beta$ means that equal normal tractions strain the two surfaces by different amounts along the bond. Shear traction must make up the difference, and this couples opening to shear.

\subsection*{A test without the potentials}

The exponents were also found from a real-coordinate Airy stress function in polar form, with displacements from Hooke's law. Its eight boundary conditions form a determinant whose zeros were located numerically. Holding $\beta=0.2$ while changing $\alpha$ from 0.087 through 0.450 to 0.765 left $|\varepsilon|=0.064532$ in all three cases. Holding $\alpha=0.3$ while changing $\beta$ from 0.231 through 0.113 to 0.030 changed $|\varepsilon|$ from 0.0747 through 0.0360 to 0.0096.

\section{From exponent to face separation}

The exponent is independent of $\alpha$ at fixed $\beta$, but displacement amplitudes also contain an elastic compliance. On a traction-free face $\bar\Omega=-\Phi$, so $2\mu_j\partial_xD_j=(\kappa_j+1)\Phi_j$. Define $c_j=(\kappa_j+1)/\mu_j$ and $\Delta D=D_1-D_2$. Because $A_2=-qA_1$, the lower-face factor is $A_2e^{-i\pi s}=-A_1e^{i\pi s}$, and
\begin{equation}
\partial_x\Delta D=\tfrac12(c_1+c_2)A_1e^{i\pi s}r^s .
\end{equation}
The traction amplitude ahead of the tip is $T=A_1+B_1=A_1(1-q)$. For $s=-\tfrac12-i\varepsilon$ one has $e^{i\pi s}=-ie^{\pi\varepsilon}$ and $1-q=1+e^{2\pi\varepsilon}$, so
\begin{equation}
A_1e^{i\pi s}=\frac{-iT}{2\cosh\pi\varepsilon}.
\end{equation}
On the crack $x=-r$, which reverses the sign of the derivative. Integrating from the tip, where the separation is zero, divides by $s+1=(1-2i\varepsilon)/2$. Since $\Delta D/i=\Delta v-i\Delta u$,
\begin{equation}
\Delta v-i\Delta u=
\frac{(c_1+c_2)\,T\,r^{1/2-i\varepsilon}}{2\cosh(\pi\varepsilon)\,(1-2i\varepsilon)} .
\label{gap}
\end{equation}
For one material and real $T$ this reduces to $\Delta v=(\kappa+1)T\sqrt r/\mu$, with no sliding.

\subsection*{Where open faces become inconsistent}

Suppose the traction at a distance $L$ is a pure tension $\sigma_L$. Equation (\ref{traction}) then fixes $T=\sigma_LL^{1/2+i\varepsilon}$. By (\ref{gap}), the phase of $\Delta v-i\Delta u$ is $\varepsilon\ln(L/r)+\arctan2\varepsilon$. The opening $\Delta v$ is positive at $r=L$. Moving towards the tip, it first vanishes when the magnitude of the phase reaches $\pi/2$:
\begin{equation}
r_c=L\exp\left[-\frac{\pi/2-\arctan(2|\varepsilon|)}{|\varepsilon|}\right].
\label{overlap}
\end{equation}
Just inside $r_c$ the formula makes the faces pass through each other, and still closer to the tip the opening changes sign again and again. Real faces would touch and transmit pressure, so the boundary condition used here fails there if $\beta\ne0$. As $\beta\to0$, $r_c\to0$ and the difficulty disappears. Equation (\ref{overlap}) holds for pure tension at $L$. If the traction there is $\sigma_{yy}+i\sigma_{xy}=\sigma_Le^{i\psi}$, the phase gains a term $-\psi$, and for $\varepsilon<0$ the numerator in the exponent becomes $\pi/2-\arctan(2|\varepsilon|)-\psi$. Because it is divided by the small number $|\varepsilon|$, shear of the unfavourable sign enlarges $r_c$ by many orders of magnitude.

\section{Worked example: hafnium oxide on silicon}

Take a 200 nm HfO$_2$ coating above a silicon substrate, in plane strain. Rough typical isotropic constants are $E_1=220$ GPa, $\nu_1=0.27$ and $E_2=160$ GPa, $\nu_2=0.22$. From $\mu=E/[2(1+\nu)]$, the shear moduli are 86.61 and 65.57 GPa, while $\kappa_1=1.92$ and $\kappa_2=2.12$. Hence
\begin{equation}
\beta=\frac{86.61(1.12)-65.57(0.92)}{86.61(3.12)+65.57(2.92)}=0.0794,
\end{equation}
and
\begin{equation}
\varepsilon=\frac1{2\pi}\ln\frac{0.9206}{1.0794}=-0.0253 .
\end{equation}
The Airy determinant gives the same magnitude. It has two zeros in the window $-0.95<\operatorname{Re}s<-0.05$, $|\operatorname{Im}s|<2$, as expected for the conjugate pair. With plane stress and the same constants, $|\varepsilon|=0.0230$.

Choose a pure tension of 0.50 GPa at $L=10$ nm. At $r=2$ nm the magnitude of the traction is $0.50\sqrt5=1.118$ GPa. Its angle from the normal is $\varepsilon\ln(2/10)=0.0408$ rad, or $2.34^\circ$. The normal part is 1.117 GPa ($0.00697$ eV/\AA$^3$) and the shear part 0.046 GPa. The imaginary exponent thus appears as a slow rotation of the traction with distance.

With $c_1+c_2=0.0813$ GPa$^{-1}$, (\ref{gap}) gives at $r=10$ nm
\begin{equation}
\Delta v=\frac{0.0813(0.50)(10)}{2\cosh(\pi\varepsilon)(1+4\varepsilon^2)}
=0.202\ \text{nm}=2.02\ \text{\AA},
\end{equation}
and a sliding of 0.010 nm. The exponent in (\ref{overlap}) is $-59.99$, so $r_c\approx9\times10^{-26}$ nm. This is far below the atomic spacing, roughly 0.3 nm, and has no meaning as a physical length.

\subsection*{Model and real stack}

The more serious limit is the opening itself. At 10 nm it is still smaller than an atomic spacing, so attraction across the faces cannot be assumed absent. The 2 nm traction is a value of the continuum model, not a prediction for the real tip; correcting it needs a law relating traction to separation. A larger load opens the faces in proportion.

A real stack can contain a silicon-oxide interlayer, here taken as 1 nm thick. If the crack follows the HfO$_2$--oxide boundary, distances well inside that layer are governed by a different pair. With rough oxide values $E=70$ GPa and $\nu=0.17$, $\varepsilon=-0.075$, about three times the original magnitude. If this pair governed all distances out to $L=10$ nm, (\ref{overlap}) would give $r_c\approx6\times10^{-8}$ nm for pure tension at $L$. That small value depends on the load: a traction angle $\psi=60^\circ$ at $L$ gives about 0.07 nm, and $\psi=75^\circ$ about 2 nm. Continuum theory is itself doubtful within so thin a layer.

The coating constants depend on deposition and phase, and $\varepsilon$ is sensitive to them. At $\nu_1=0.27$, $E_1=170$ GPa gives $\varepsilon=-0.012$ and 280 GPa gives $-0.038$; with $E_1=150$ GPa and $\nu_1=0.21$ the sign reverses. The value $-0.0253$ belongs to the chosen constants, not to HfO$_2$ on silicon in general.

Silicon is also anisotropic. Replacing its modulus by 130 GPa, the value along a cube axis, with all else fixed, gives $\varepsilon=-0.036$. This overstates the effect, because Poisson's ratio also depends on direction: using 0.28, the value for strain along another cube axis, together with 130 GPa gives $\varepsilon=-0.024$, close to the original result. The two constants must be changed together, and a reliable value needs an anisotropic solution. Lowering the silicon modulus alone by 1\%, a rough estimate for 100 K of heating, gives $\varepsilon=-0.0259$. The coating softens too, and an equal fractional change of both moduli at fixed Poisson's ratios would leave $\varepsilon$ unchanged.

An expansion mismatch of roughly $3\times10^{-6}$ K$^{-1}$ over 200 K gives a film stress of about 0.18 GPa. In the interface equations it adds a constant to the slope condition. A uniform $\sigma_{xx}$ in each material, the $s=0$ field with no traction on $y=0$, absorbs that constant, so the singular exponents do not change. The amplitude does change. A long crack releases the film stress $\sigma$ with energy release rate $G=(1-\nu_1^2)\sigma^2h/2E_1\approx0.014$ J/m$^2$ for $h=200$ nm, and $G=\pi(c_1+c_2)|T|^2/(8\cosh^2\pi\varepsilon)$ then gives a traction of about 0.2 GPa at 10 nm. For a film in tension this traction lies more than $50^\circ$ from the normal, so shear is the larger part. The pure tension chosen above is a simplification, not the load such a coating produces.

Finite thickness changes the amplitude $T$ produced by a given remote load. Once $T$ is fixed by the traction at $L$, as here, thickness enters through higher powers of $r$. The next field that loads the bond has $\operatorname{Re}s=\tfrac12$, one power of $r$ above the singular field. If the crack is much longer than the coating is thick, its relative size is of order $r/h$, with $h$ the coating thickness and a coefficient set by the loading; here $L/h=0.05$. For a shorter crack, the crack length takes the place of $h$. A gate film a few nm thick would not contain the 10 nm region used in this example. The remaining computed values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
HfO2 Young modulus: 220 GPa
HfO2 Poisson ratio: 0.27 (no unit)
Si Young modulus: 160 GPa
Si Poisson ratio: 0.22 (no unit)
HfO2 shear modulus: 86.61 GPa
HfO2 kappa, plane strain: 1.92 (no unit)
Si shear modulus: 65.57 GPa
Si kappa, plane strain: 2.12 (no unit)
alpha: 0.17058 (no unit)
beta: 0.07944 (no unit)
epsilon, formula: -0.025341 (no unit)
|epsilon|, Airy determinant: 0.025341 (no unit)
|epsilon|, plane stress, Airy: 0.022992 (no unit)
roots in window of singular strip: 2.0000
window in Re(lam): 0.05 to 0.95; |Im| < 2
beta=0.2, alpha=0.0868: |epsilon|=0.064532
beta=0.2, alpha=0.4500: |epsilon|=0.064532
beta=0.2, alpha=0.7652: |epsilon|=0.064532
alpha=0.3, beta=0.2306: |epsilon|=0.074732
alpha=0.3, beta=0.1125: |epsilon|=0.035962
alpha=0.3, beta=0.0302: |epsilon|=0.009603
upper bound of |epsilon|: 0.17485 (no unit)
reference distance: 10 nm
tension at reference distance: 0.50 GPa
near distance: 2 nm
normal traction there: 1.1171 GPa
  same: 0.00697 eV/angstrom^3
shear traction there: 0.0456 GPa
traction angle there: 2.337 degrees
sum of (kappa+1)/mu: 0.08129 1/GPa
opening at reference distance: 0.2021 nm
  same: 2.021 angstrom
sliding at reference distance: 0.01024 nm
ln(reference/overlap distance): 59.988
overlap distance: 8.86e-26 nm
atomic spacing, rough: 0.3 nm
atomic spacing/near distance: 0.150
oxide interlayer, rough: 1 nm
oxide E, nu, rough: 70 GPa, 0.17
epsilon for HfO2 on oxide: -0.07507 (no unit)
|epsilon| on oxide, Airy: 0.07507 (no unit)
overlap distance on oxide: 5.95e-08 nm
epsilon, Si at 130 GPa: -0.03603 (no unit)
epsilon, Si at 188 GPa: -0.01681 (no unit)
coating thickness: 200 nm
reference distance/thickness: 0.050
expansion mismatch, rough: 3.0e-06 1/K
temperature change: 200 K
thermal mismatch stress: 0.181 GPa
Si softening rate, rough: 1.0e-04 1/K
epsilon after 100 K heating: -0.02587 (no unit)
near traction/Si modulus: 0.00698
\end{verbatim}
